# Domain states and twin laws by coset decomposition

## Definitions and result

An operation $g=(R|\mathbf t)$ of the parent space group $G$ sends $\mathbf x$ to $R\mathbf x+\mathbf t$, with $R$ orthogonal. In a product the right-hand factor acts first. For a three-dimensional space group $S$, write $T_S$ for its lattice of translations, $P_S$ for its point group (the set of linear parts $R$), $|P_S|$ for the order of that group and $V_S$ for the volume of a primitive cell.

Describe the low-symmetry crystal by its homogeneous spontaneous strain, a symmetric tensor $\varepsilon$, and by a density $\rho(\mathbf x)$ from which that strain has been removed. Operations act as

$$
(g\rho)(\mathbf x)=\rho(g^{-1}\mathbf x),\qquad \varepsilon\mapsto R\varepsilon R^{\mathsf T}.
$$

Let $F$ consist of all operations of $G$ that leave $\rho$ unchanged. We take $F$ to be a three-dimensional space group, with $V_F$ measured in the unstrained lattice. We also take $\varepsilon$ to be invariant under $P_F$, so that its stabiliser

$$
H=\{R\in P_G:\ R\varepsilon R^{\mathsf T}=\varepsilon\}
$$

contains $P_F$.

The **domain states** are the distinct structures $g\rho$, and the **ferroelastic states** are the distinct tensors $R\varepsilon R^{\mathsf T}$. Two ordered pairs of domain states belong to the same class if one operation of $G$ carries the first pair onto the second.

We shall show that there is one domain state for each left coset $gF$, and that their number is

$$
n=[G:F]=\frac{|P_G|}{|P_F|}\,\frac{V_F}{V_G}. \tag{1}
$$

The number $n_e$ of ferroelastic states, and the number of domain states sharing each of them, are

$$
n_e=[P_G:H]=\frac{|P_G|}{|H|},\qquad \frac{n}{n_e}=\frac{|H|}{|P_F|}\,\frac{V_F}{V_G}. \tag{2}
$$

The classes of ordered pairs correspond one to one to the double cosets $FgF$. In the class of $(\rho,g\rho)$, the number of partners of $\rho$ is

$$
d_g=[F:K]=\frac{|P_F|}{|P_K|}\,\frac{V_K}{V_F},\qquad K=F\cap gFg^{-1}. \tag{3}
$$

The group $K$ leaves both $\rho$ and $g\rho$ unchanged, and it is again a three-dimensional space group. To see this, let $A$ be the integer matrix expressing a primitive basis of $T_F$ in one of $T_G$, and put $m=|\det A|$. Since $mA^{-1}$ is an integer matrix, $T_F$ contains $mT_G$. That lattice is invariant under $P_G$, so it also lies in $gFg^{-1}$, and hence in $K$.

## First derivation: cosets and an intermediate group

**States.** Two operations produce the same state under the equivalent conditions

$$
g\rho=g'\rho\iff g^{-1}g'\in F\iff gF=g'F .
$$

The map $gF\mapsto g\rho$ is therefore a bijection from left cosets to domain states, and $n=[G:F]$.

**The index.** Let $M$ be the set of operations of $G$ whose linear parts lie in $P_F$. Taking the linear part is a homomorphism, so $M$ is a group, with $F\subseteq M\subseteq G$. The condition $gM=g'M$ is equivalent to $RP_F=R'P_F$, and Lagrange's theorem gives

$$
[G:M]=|P_G|/|P_F| .
$$

Each element of $M$ shares its linear part with some $f\in F$, and so has the form $\tau f$ with $\tau\in T_G$. Two translations give the same coset of $F$ when their difference lies in $T_G\cap F=T_F$. Hence $[M:F]=[T_G:T_F]$.

Changes of primitive basis in the two lattices bring $A$ to its Smith normal form, $\operatorname{diag}(m_1,m_2,m_3)$ with positive integers $m_i$. The translations of $T_G$ modulo $T_F$ are then labelled by integer triples with $0\le k_i<m_i$, so

$$
[M:F]=m_1m_2m_3=|\det A|=V_F/V_G .
$$

If the $g_i$ represent the cosets of $M$ in $G$ and the $\tau_j$ those of $F$ in $M$, then $G$ is the disjoint union of the sets $g_i\tau_jF$. Multiplying the two indices gives (1).

**Strains.** The equality $R\varepsilon R^{\mathsf T}=R'\varepsilon R'^{\mathsf T}$ is equivalent to $RH=R'H$, so $n_e=[P_G:H]$. Each coset of $H$ contains $|H|/|P_F|$ cosets of $P_F$, and each of these carries $V_F/V_G$ domain states. This proves (2).

**Pairs.** Applying $g_1^{-1}$ brings any pair $(g_1\rho,g_2\rho)$ to the form $(\rho,g\rho)$, with $g=g_1^{-1}g_2$. An operation that carries $(\rho,g\rho)$ onto $(\rho,g'\rho)$ fixes $\rho$, so it is some $f\in F$, and

$$
fg\rho=g'\rho\ \text{ for some } f\in F\iff g'\in FgF .
$$

Double cosets thus label the classes. Two elements $f,f'$ give the same partner when $f^{-1}f'$ fixes $g\rho$, that is, when it lies in $K$. Hence $d_g=[F:K]$, and the index formula applied to $K\subseteq F$ gives (3).

## Second derivation: densities of sites in real space

**Density of an orbit.** Call a point general if no operation of $G$ other than the identity fixes it. Such points exist, because countably many planes, lines and points do not fill space.

For a space group $S\subseteq G$, the images of a general point lie on $|P_S|$ disjoint shifted copies of the lattice $T_S$, one for each linear part. Each copy has one point per primitive cell. A ball of radius $L$ therefore contains $(4\pi L^3/3)|P_S|/V_S+O(L^2)$ images, since the cells cut by its surface lie in a shell of fixed thickness. As $L\to\infty$ the number density tends to

$$
\nu_S=|P_S|/V_S, \tag{4}
$$

whichever general point was chosen.

**States.** Fix a general point $\mathbf x_0$ and a frame of axes there. Each $h\in G$ carries them to a distinct site $h\mathbf x_0$ with its own frame. The crystal described in that frame is the function $\mathbf y\mapsto\rho(h\mathbf y)$, which is $h^{-1}\rho$. Call this the view from the site. As $h$ runs through $G$, the views run through all domain states.

Sites $h$ and $h'$ have the same view when $h'h^{-1}$ leaves $\rho$ unchanged. The sites sharing a view therefore form the $F$-orbit of a general point, and by (4) every view occurs with the same density $\nu_F$. These disjoint sets make up the set of all sites, whose density $\nu_G$ is finite. The number of views is thus finite, and

$$
n\,\nu_F=\nu_G .
$$

Inserting (4) gives the value of $n$ in (1). The state $g\rho$ is seen from the sites $h\in Fg^{-1}$, whose inverses form the left coset $gF$.

**Strains.** In the frame of a site with linear part $R$, the strain reads $R^{\mathsf T}\varepsilon R$. This reading is constant on each of the $|P_G|$ shifted lattices of sites. Lattices $R$ and $R'$ give the same reading when $R'R^{-1}\in H$, so each reading occurs on $|H|$ lattices, with density $|H|/V_G$. Adding densities over all readings, and then over the views that share one reading, gives

$$
n_e\,\frac{|H|}{V_G}=\nu_G,\qquad \frac{n}{n_e}\,\nu_F=\frac{|H|}{V_G}.
$$

These are the two relations (2).

**Pairs.** Represent an ordered pair of states by sites $h,h'$ that have those views. The motion $u=hh'^{-1}$ carries the second site to the first. Other sites with the same views are $fh$ and $f'h'$, with $f,f'\in F$, so the motions linking the two views fill the set $FuF$. For the pair $(\rho,g\rho)$ we may choose $h=1$ and $h'=g^{-1}$, which gives $u=g$.

Acting on both states with $k\in G$ replaces the sites by $hk^{-1}$ and $h'k^{-1}$ and leaves $u$ unchanged. Conversely, suppose two pairs share a linking motion, $h_1h_1'^{-1}=h_2h_2'^{-1}$. Then $k=h_2^{-1}h_1=h_2'^{-1}h_1'$ carries the first pair onto the second. The double coset therefore determines the class.

Finally, overlay $\rho$ and $g\rho$, so that each site sees a pair. The sites whose first view is $\rho$ have density $\nu_F$. Those among them that also share a second view form a $K$-orbit, of density $\nu_K$. Hence $d_g\nu_K=\nu_F$, which is (3).

## Twin laws

If the linear part of $g$ lies in $P_F$, then $g\rho$ is a translate of $\rho$; when distinct, the two form an **antiphase pair**. Otherwise no translation of $G$ relates them. They then form a twin, and we call the class $FgF$ its **twin law**.

The reversed pair $(g\rho,\rho)$ is equivalent to $(\rho,g^{-1}\rho)$. An operation exchanging the two states therefore exists precisely when $FgF=Fg^{-1}F$, and unordered pairs are classified by the unions $FgF\cup Fg^{-1}F$.

## Example: strontium titanate

Take the transition of SrTiO₃ from $Pm\bar3m$ to $I4/mcm$, with Ti at the origin. The group $P_G$ consists of the 48 signed permutation matrices, and $V_G=a^3$.

Model the distortion as an alternating rotation of the oxygen octahedra. The oxygen atom at offset $\mathbf r$ from the Ti site $a(j_1,j_2,j_3)$ is displaced by $(-1)^{j_1+j_2+j_3}\,\mathbf q\times\mathbf r$. Since $\mathbf q$ is an axial vector, an operation with translation $a(l_1,l_2,l_3)$ acts as

$$
\mathbf q\mapsto(-1)^{l_1+l_2+l_3}(\det R)\,R\,\mathbf q. \tag{5}
$$

Choose $\mathbf q$ along $+z$. It is fixed when $R$ maps the $z$ axis onto itself and the parity of $l_1+l_2+l_3$ makes the overall sign positive. Thus $P_F=4/mmm$, of order 16, and $T_F$ contains the translations of even sum. A primitive basis is $a(1,-1,0)$, $a(1,1,0)$, $a(1,0,1)$, so $V_F=2a^3$.

This lattice is body-centred tetragonal, with $c=2a$. In cubic indices, $F$ contains the fourfold axis along $z$, the mirror $z=0$, a $c$ glide normal to $[110]$ and the mirror $x=a/2$. These identify it as $I4/mcm$.

The first route gives

$$
n=\frac{48}{16}\times2=3\times2=6,
$$

the states with $\mathbf q$ along $\pm x$, $\pm y$ and $\pm z$. Invariance under $P_F$ requires $\varepsilon=\operatorname{diag}(e_a,e_a,e_c)$. Assuming $e_c\ne e_a$, we have $H=P_F$, so there are three ferroelastic states, each shared by $\mathbf q$ and $-\mathbf q$.

For the second route, take the compiled room-temperature value $a$ = 3.905 Å (Zhang, 2017) as the reference lattice constant. All sites together have density 0.806 Å⁻³, those sharing a strain reading 0.269 Å⁻³, and those sharing a view 0.134 Å⁻³. The ratios, from which $a$ cancels, are again $n_e$ = 3 and $n$ = 6.

The group $F$ fixes both $+z$ and $-z$, while its fourfold rotation cycles through the other four states. There are therefore three double cosets:

| Representative $g$ | Partners of $+z$ | $d_g$ | Ordered pairs $nd_g$ | Relation |
|---|---|---|---|---|
| identity | $+z$ | 1 | 6 | same state |
| translation $a(1,0,0)$ | $-z$ | 1 | 6 | antiphase pair |
| twofold rotation about $[101]$ | $\pm x,\ \pm y$ | 4 | 24 | ferroelastic twin |

For the pair $(+z,+x)$, equation (5) requires the linear parts in $K$ to be diagonal with $R_{11}=R_{33}$, and the pure translations to have even sum. Then $|P_K|=4$ and $V_K=V_F$, so (3) gives $d_g=4$, as in the table.

Both non-trivial representatives exchange $+z$ with its image. The 15 unordered pairs of distinct states thus divide into 3 antiphase pairs and 12 twins, and all the twins obey one twin law.

## What each route assumes

**Both routes** take $F$ to be the full stabiliser of $\rho$ in $G$, with the homogeneous strain removed so that $T_F$ is a sublattice of $T_G$. They count the structures generated by $G$ from a single $\rho$, and they take the strain to be invariant under $P_F$. A pair means two infinite structures, with no position or orientation of a wall attached. By (2), $n_e$ equals the number of orientations $|P_G|/|P_F|$ precisely when $H=P_F$.

**The coset route** uses the group action alone to match states with left cosets and pair classes with double cosets. Periodicity enters when the index is evaluated, through the finite point group and the non-singular integer matrix $A$. This route also supplies the operations $g_i\tau_j$ that generate each state once.

**The density route** uses the action of $G$ by rigid motions of Euclidean space, the existence of a general point and the vanishing surface-to-volume ratio of a large ball. It needs three-dimensional lattices for $G$, $F$ and $K$ from the start, so that the densities (4) are finite and non-zero. It uses neither the intermediate group $M$ nor the Smith normal form, and it obtains each count as a ratio of two densities.